# Rees self-scattering and a two-valley Monte Carlo model of GaAs

## What fixes the flight law

Between collisions an electron moves on a known path \(\mathbf k(t)\). Its scattering rate on that path is \(\lambda(t)=\lambda(E(\mathbf k(t)))\), with the dimension of an inverse time. The survival probability \(S\) is a pure number, and the dimensionless measure of elapsed scattering is

\[
\Lambda(t)=\int_0^t\lambda(t')\,dt' .
\]

Use \(s=\Lambda(t)\) as a clock. It stops where \(\lambda=0\), when nothing can happen. The collision probability in \(dt\) is \(\lambda\,dt=ds\), so on this clock the rate is one at every moment. Survival over successive intervals then depends on their lengths alone and multiplies: \(S(s_1+s_2)=S(s_1)S(s_2)\). The decreasing solutions are \(e^{-cs}\), and \(S\approx1-s\) at small \(s\) gives \(c=1\). Hence

\[
S(t)=e^{-\Lambda(t)},\qquad p(t)=-\frac{dS}{dt}=\lambda(t)e^{-\Lambda(t)} .
\]

Any auxiliary rate used by a sampler must cancel from this result. If \(\Lambda(\infty)\) is finite, a fraction \(e^{-\Lambda(\infty)}\) of flights never ends; below it is taken to diverge.

Sampling \(p\) directly means solving \(\Lambda(t)=-\ln u\) for each flight, with \(u\) uniform on \((0,1)\). Self-scattering avoids that integral.

## The scheme and its proof

Choose a constant \(G\ge\lambda\) for all states that can be reached. Draw exponential intervals of mean \(1/G\), moving the electron along its path. At the end of each interval accept a real collision with probability \(\lambda/G\). Otherwise leave \(\mathbf k\) unchanged and continue; this is a self-scattering event.

Consider \(n\) rejections at \(t_1<\dots<t_n\), followed by acceptance at \(t\). The \(n+1\) intervals add up to \(t\), so their joint density is \(G^{n+1}e^{-Gt}\). Multiplying by the decision probabilities gives

\[
G^{n+1}e^{-Gt}\left[\prod_{i=1}^n\left(1-\frac{\lambda(t_i)}G\right)\right]\frac{\lambda(t)}G
=\lambda(t)e^{-Gt}\prod_{i=1}^n[G-\lambda(t_i)] .
\]

The integrand is symmetric in the \(t_i\). Its integral over ordered times is therefore \(1/n!\) of that over the whole cube:

\[
p_n(t)=\lambda(t)e^{-Gt}\frac{[Gt-\Lambda(t)]^n}{n!}.
\]

Summing over \(n\),

\[
\sum_{n=0}^\infty p_n(t)=\lambda(t)e^{-Gt}e^{Gt-\Lambda(t)}=\lambda(t)e^{-\Lambda(t)} .
\]

This is the exact density, and \(G\) has cancelled.

Given acceptance at \(t\), \(n\) is Poisson distributed with mean \(Gt-\Lambda(t)\). The flight uses \(n+1\) candidates. Since \(\langle\Lambda\rangle=\int_0^\infty\Lambda e^{-\Lambda}d\Lambda=1\), the mean number of candidates is \(G\langle t\rangle-1+1=G\langle t\rangle\).

If \(G<\lambda\) somewhere, the acceptance probability saturates at one. It then equals \(\min(\lambda,G)/G\), and the same proof shows that the sampled rate is \(\min(\lambda,G)\). Flights come out too long.

For several mechanisms, \(\lambda=\sum_j\lambda_j\). Draw \(u\) and select mechanism \(j\) when \(Gu\) falls in the \(j\)th segment of the cumulative sum. Its probability is \(\lambda_j/G\); \(Gu\ge\lambda\) means self-scattering.

## Rates for two kinds of valley

The model has one Γ valley and four equivalent L valleys at energy \(\Delta\) above it. Bands are parabolic and spherical, \(E=\hbar^2k^2/2m\), with \(\mathbf k\) measured from the valley minimum. The gas is nondegenerate, coupling to phonons is weak enough for the golden rule, and screening is neglected. The density of states per volume, spin and valley is

\[
g(E)=\frac{4\pi k^2}{8\pi^3}\frac{dk}{dE}=\frac{mk}{2\pi^2\hbar^2}
=\frac{(2m)^{3/2}\sqrt E}{4\pi^2\hbar^3}.
\]

If the squared matrix element \(|M|^2\) is independent of angle, the rate into \(Z\) valleys is \((2\pi/\hbar)V|M|^2Zg(E')\), where \(V\) is the volume and \(E'\) the final kinetic energy.

**Acoustic phonons.** The coupling is \(D_a\nabla\cdot\mathbf u\). A lattice mode of mass \(\rho V\) has squared displacement amplitude \(\hbar n/(2\rho V\omega_q)\), with \(n=N\) for absorption and \(N+1\) for emission. For \(\hbar\omega_q\ll k_BT\) both occupations are close to \(k_BT/\hbar\omega_q\), and the phonon energy can be neglected. Adding the two processes, with \(\omega_q=v_sq\) and \(c_l=\rho v_s^2\), gives \(V|M|^2=D_a^2k_BT/c_l\), so

\[
\lambda_{ac}=\frac{2\pi D_a^2k_BT}{\hbar c_l}\,g(E).
\]

**Intervalley phonons.** The coupling is \(D\) times the displacement, so \(V|M|^2=\hbar D^2n/(2\rho\omega)\) and

\[
\lambda_{iv}=\frac{\pi D^2Zn}{\rho\omega}\,g(E').
\]

Here \(Z=4\) for Γ→L, 1 for L→Γ and 3 for L→L. The final energy is \(E'=E-\Delta\pm\hbar\omega\), \(E+\Delta\pm\hbar\omega\) and \(E\pm\hbar\omega\) respectively; \(g\) uses the mass of the final valley.

**Polar optical phonons.** Let \(M_0\) be the coupling without the occupation factor. Static electrons at \(\mathbf r_j\), with dimensionless density component \(\rho_q=\sum_je^{-i\mathbf q\cdot\mathbf r_j}\), give each oscillator the energy \(\hbar\omega b^\dagger b+M_0\rho_qb^\dagger+M_0^*\rho_q^*b\). Completing the square with \(b\to b-M_0\rho_q/\hbar\omega\) shows that the oscillator is displaced and its energy lowered by \(|M_0|^2|\rho_q|^2/\hbar\omega\). A pair interaction \(U_q\) contributes \(\tfrac12U_q|\rho_q|^2\), so the lattice supplies \(U_q=-2|M_0|^2/\hbar\omega\). This must equal the change of the Coulomb interaction when the lattice is allowed to respond, \((e^2/\epsilon_0Vq^2)(1/\epsilon_s-1/\epsilon_\infty)\). Therefore

\[
|M_0|^2=\frac{e^2\hbar\omega\kappa}{2\epsilon_0Vq^2},\qquad
\kappa=\frac1{\epsilon_\infty}-\frac1{\epsilon_s}.
\]

With \(\mu=\cos\theta\) and \(q^2=k^2+k'^2-2kk'\mu\), the energy delta function turns \(k'^2dk'\) into \(mk'/\hbar^2\):

\[
\lambda_{po}=\frac{2\pi}{\hbar}\,\frac{e^2\hbar\omega\kappa n}{2\epsilon_0}\,
\frac1{4\pi^2}\,\frac{mk'}{\hbar^2}\int_{-1}^1\frac{d\mu}{q^2}.
\]

The integral is \((1/kk')\ln[(k+k')/|k-k'|]\), and hence

\[
\lambda_{po}=\frac{e^2\omega\kappa mn}{4\pi\epsilon_0\hbar^2k}
\ln\frac{k+k'}{|k-k'|}.
\]

## Direction after a collision

Acoustic and intervalley collisions are isotropic: \(\mu=2r-1\) with \(r\) uniform. For polar collisions the density of \(\mu\) is proportional to \(1/q^2\). Put \(f=2kk'/(k-k')^2\), so that \(q^2=(k-k')^2[1+f(1-\mu)]\). The probability of lying between \(\mu\) and 1 is

\[
r=\frac{\ln[1+f(1-\mu)]}{\ln(1+2f)}
\quad\Rightarrow\quad
\mu=\frac{1+f-(1+2f)^r}{f}.
\]

Integrating over \(r\) gives \(\langle\mu\rangle=(1+f)/f-2/\ln(1+2f)\). For emission of a 36 meV phonon at 100 meV, \(kk'\propto\sqrt{100\cdot64}=80\) and \((k-k')^2\propto100+64-160=4\). Thus \(f=40\) and \(\langle\mu\rangle=1.025-2/\ln81=0.570\): the deflection is mainly forward.

Let \(z\) point along the force, with \(F>0\) and \(\hbar\dot k_z=eF\). If the old direction makes angle \(\beta\) with \(z\), then

\[
\cos\beta'=\cos\beta\cos\theta+\sin\beta\sin\theta\cos\phi ,
\]

with \(\phi\) uniform. To see this, resolve the new direction along the old one and two perpendicular axes, the first in the plane of \(z\), the second normal to \(z\). By axial symmetry it is enough to store \(k_z\), \(k_\perp^2\) and the valley.

## Pseudocode

```
tabulate cumulative rates C[valley, energy, j]
G = upper bound on total rate, both valleys
for each candidate flight:
    t  = -ln(1 - random) / G
    dk = e F t / hbar
    dz = (hbar/m) t (kz + dk/2)
    kz = kz + dk
    E  = hbar^2 (kz^2 + kperp2) / (2m)
    stop with an error if E exceeds the table
    after the transient: add t and dz to sums
    x = G * random
    if x < total rate(valley, E):
        j = first mechanism with x < C[valley, E, j]
        update E and valley; draw theta and phi
        recompute kz and kperp2
v = sum(dz) / sum(t)
```

The increment \(dz\) is the integral of \(\hbar k_z/m\) over the flight. Rejected flights contribute their time and displacement too.

Other averages can be taken at the ends of candidate flights, before the collision. Candidates arrive at constant rate \(G\), independently of the state just before them. In time \(dt\) they contribute \(GA\,dt\) on average to a sum of \(A\). Dividing by the mean count \(GT\) over a long time \(T\) gives the time average of \(A\). This unweighted average needs the same \(G\) in both valleys. With a different bound in each valley, candidates arrive at the rate of the current valley, and each sample must be weighted by \(1/G\) of that valley.

## Parameters and one decision

The inputs are rounded GaAs-type model parameters at 300 K: masses 0.067 and 0.22 \(m_e\), \(\Delta=0.300\) eV, phonon energies 36 meV (polar) and 30 meV (intervalley), \(\epsilon_\infty=10.9\), \(\epsilon_s=12.9\), \(D_a=7\) eV, and \(D=5\times10^8\) eV/cm for both Γ–L and L–L transfer. The elastic constant and density are \(c_l=1.4\times10^{11}\) N/m² and \(\rho=5400\) kg/m³. The rate table extends to 3 eV in both valleys, and \(G\) is taken 5% above its largest total rate, which gives \(G=36.52\) ps⁻¹.

For a Γ electron at 0.1 eV, the acoustic, polar absorption and polar emission rates are 0.258, 1.994 and 6.867 ps⁻¹. Their cumulative sums divided by \(G\) are 0.007, 0.062 and 0.250. A random number below 0.007 selects acoustic scattering, one between 0.007 and 0.062 polar absorption, and one between 0.062 and 0.250 polar emission. Three quarters of the candidates at this energy are self-scattering.

## Cost and accuracy

For flights starting at \(k=0\) in the Γ valley at 10 kV/cm, quadrature of \(S\) gives a mean flight of 0.2140 ps. The predicted cost is \(36.52\times0.2140\approx7.8\) candidates per flight, and the sampler used 7.82. Doubling \(G\) doubles this number without changing the distribution. A tight bound saves time; it does not improve the flight law.

The flight equations are solved in closed form, so there is no time step and no associated stability limit. What remains is the resolution of the rate table, the memory of the starting state, and statistical error. Near 3 kV/cm the Γ and L populations settle with a time constant of roughly 5 to 10 ps, so the discarded transient must be several times longer than that, and the 21.9 ps used below is only two to four such times; the program only checks loosely that the velocities from the two halves of the kept interval agree. Placing the scattering thresholds on bin edges prevents a process from being selected below its threshold. The statistical error falls as the inverse square root of the simulated time once that time is long compared with the correlation times.

The numerical check compares sampled flight times with the quadrature law. The largest differences between cumulative distributions are 0.005 for \(G\) and 0.006 for \(2G\), within the set limit of 0.008.

## Failure modes

**A bound that is too low.** With \(0.1G=3.65\) ps⁻¹ the distance from the exact distribution rises to 0.20. The real rate starts at 2.59 ps⁻¹ but exceeds this bound later on the path. The bound must therefore cover the energies reached, not just the starting state.

**A rate frozen at the start of the flight.** This gives a distance of 0.27, because it misses the onset of phonon emission as the electron accelerates.

**Slow mixing at zero field.** Acoustic collisions are elastic here, and polar collisions change \(E\) by 36 meV. An electron thus stays on a ladder \(E=\varepsilon+n\hbar\omega\), apart from rare intervalley transfers. On each ladder, \(g(E)\lambda_{em}(E)=e^{\hbar\omega/k_BT}g(E-\hbar\omega)\lambda_{abs}(E-\hbar\omega)\): \(g\propto k\) cancels the \(1/k\) in the rate, the logarithm is symmetric, and \((N+1)/N=e^{\hbar\omega/k_BT}\). The stationary weights are \(\sqrt E\,e^{-E/k_BT}\).

Starting all electrons at one energy would give the thermal mean of one ladder, which in general differs from \(3k_BT/2\). The run starts with thermal energies plus 36 meV, which fills the ladders correctly but is not equilibrium. It relaxes to a mean of 38.9 meV, against \(3k_BT/2=38.8\) meV. Electrons whose lowest rung lies at 4–18 meV average 34.0 meV (predicted 33.9); those at 18–36 meV average 44.9 meV (predicted 44.7).

**Rare states.** The simulated L fraction at zero field is \(4.1\times10^{-4}\). Equilibrium requires an L/Γ ratio of \(4(0.22/0.067)^{3/2}e^{-300/25.85}\approx2.2\times10^{-4}\). The run holds \(2000\times49.3\approx9.9\times10^4\) electron-picoseconds, of which about 40 were spent in L. At the return rate for 0.1 eV, \(0.090+0.268=0.358\) ps⁻¹, that is of order ten visits. The run is too short to test this occupation.

## The velocity peak

Each field used 2000 electrons, with 21.9 ps discarded and 49.3 ps kept.

| \(F\) (kV/cm) | \(v\) (10⁷ cm/s) | L fraction |
|---:|---:|---:|
| 1 | 0.80 | 0.001 |
| 2 | 1.46 | 0.021 |
| 3 | 1.82 | 0.140 |
| 3.5 | 1.82 | 0.258 |
| 4 | 1.75 | 0.367 |
| 5 | 1.54 | 0.556 |
| 8 | 1.29 | 0.778 |

The largest standard error of \(v\) is about \(0.008\times10^7\) cm/s, so the values at 3 and 3.5 kV/cm are not distinguished. The L fractions near the peak are uncertain by up to about 0.01. A cubic fit from 2.5 to 5 kV/cm puts the peak at 3.3 kV/cm (330 kV/m), with velocity \(1.83\times10^7\) cm/s (\(1.83\times10^5\) m/s). Sampling noise alone shifts the fitted field by 0.02 kV/cm. Other polynomial fits or a spline through the same data place the peak between 3.23 and 3.34 kV/cm, and neither figure includes the error of the model.

In a steady state the mean electron energy, including \(\Delta\), is constant. The field power \(eFv\) must therefore equal the mean net energy given to phonons. At 3 kV/cm the field supplies \(3\times10^5\times1.82\times10^5=5.5\times10^{10}\) eV/s, or 55 meV/ps. The two sides agree within 1% of the field power at all fields from 3 kV/cm upward.

The net polar loss of a Γ electron is negative below the emission threshold at 36 meV and rises steeply above it, but it then passes a broad maximum near 0.14 eV and slowly declines, because the logarithm in \(\lambda_{po}\) grows more slowly than \(k\). The excess of emission over absorption is \(6.867-1.994=4.873\) ps⁻¹ at 0.1 eV and \(5.856-1.490=4.366\) ps⁻¹ at 0.4 eV. The corresponding losses are 175 and 157 meV/ps. Above 270 meV transfer to L by phonon absorption opens, and above 330 meV transfer by emission.

To account for the falling velocity, write \(v=(1-f_L)v_\Gamma+f_Lv_L\), where \(f_L\) is the L fraction. For any product, \(a_1b_1-a_2b_2=\bar a(b_1-b_2)+\bar b(a_1-a_2)\), with bars denoting averages of the two values. Applied to both terms,

\[
v_1-v_2=(f_2-f_1)\overline{(v_\Gamma-v_L)}
+\overline{(1-f_L)}(v_{\Gamma1}-v_{\Gamma2})
+\overline{f_L}(v_{L1}-v_{L2}).
\]

Take 3 and 8 kV/cm as points 1 and 2. In units of 10⁷ cm/s, \(v_\Gamma\) rises from 2.070 to 3.588 and \(v_L\) from 0.278 to 0.638. The transfer term is \(0.639\times\tfrac12(1.792+2.950)=1.515\). The Γ and L terms are \(-0.821\) and \(-0.166\), leaving a drop of 0.528. The separate terms carry sampling noise of up to a few hundredths. The mean velocity falls although it rises within each valley: the shift of population to L outweighs both gains. This is an accounting identity, not a run with transfer switched off; intervalley collisions also influence \(v_\Gamma\).

## Range of validity

The peak near 3.3 kV/cm belongs to this parameter set and these bands. The model omits nonparabolicity, X valleys, the ellipsoidal shape of the L valleys, impurities and electron–electron scattering. The largest kinetic energy met was 1.8 eV, where a parabolic band is no longer a credible description. The error is already sizeable at the transfer threshold. With \(E(1+\alpha E)=\hbar^2k^2/2m\) and \(\alpha\approx0.6\) eV⁻¹, as usual for the Γ valley of GaAs, the mass factor \(1+2\alpha E\) is about 1.37 at 0.3 eV; nonparabolic bands with the other inputs unchanged move the peak to about 4 kV/cm. The coupling \(D\) is half the value of \(10^9\) eV/cm often used for GaAs, and doubling it moves the peak to about 3.7 kV/cm. The L mass 0.22 \(m_e\) is a density-of-states mass; the conductivity mass of the real ellipsoidal valleys is about half of it. Impact ionization is absent, so the model cannot predict breakdown, and raising the field further would not supply it. Better bands and further one-electron mechanisms change \(E(\mathbf k)\) and \(\lambda\), but the sampling proof still holds as long as \(\lambda\) is a known function along the electron's path and \(G\) bounds it. Electron–electron scattering is not covered as it stands, because its rate depends on the states of the other electrons.

## Table of computed values

```
temperature 300 K, kT 25.85 meV
masses Gamma, L: 0.067, 0.220 m_e
valley separation 0.300 eV; L valleys 4
phonons polar, intervalley: 36, 30 meV
phonon occupations: 0.3306, 0.4563
eps_inf 10.9, eps_s 12.9, kappa 0.01422
acoustic potential 7.0 eV; c_l 1.40e+11 N/m^2
intervalley coupling (Gamma-L and L-L) 5.0e+08 eV/cm
density 5400 kg/m^3
Gamma E=0.02 eV, rates in 1/ps: ac 0.116 polar 2.394 0.000
   Gamma-L 0.000 0.000 L-L 0.000 0.000 total 2.510
Gamma E=0.10 eV, rates in 1/ps: ac 0.258 polar 1.994 6.867
   Gamma-L 0.000 0.000 L-L 0.000 0.000 total 9.119
Gamma E=0.40 eV, rates in 1/ps: ac 0.517 polar 1.490 5.856
   Gamma-L 1.183 2.770 L-L 0.000 0.000 total 11.815
L E=0.10 eV, rates in 1/ps: ac 1.538 polar 3.613 12.443
   Gamma-L 0.090 0.268 L-L 0.887 2.077 total 20.916
golden-rule max relative error 6.3e-06
mean polar cosine, 0.1 eV emission: 0.5699
self-scattering constant 36.52 1/ps
flight test: field 10 kV/cm, flights 60000
rate at flight start 2.588 1/ps
mean flight: exact 0.2140 ps, sampled 0.2145 ps
candidates per flight 7.817, predicted 7.814
CDF distance: G 0.0052, 2G 0.0056, limit 0.0082
CDF distance: 0.1G 0.1971, frozen rate 0.2680
electrons per field 2000; candidate flights each 2600
discarded 800 flights = 21.9 ps; kept 49.3 ps
F kV/cm | v 1e7 cm/s | std error | L fraction | mean E meV
  0.0   -0.0013   0.0068   0.00041     38.94
  1.0    0.8021   0.0065   0.00098     41.97
  2.0    1.4586   0.0067   0.02126     52.63
  2.5    1.6917   0.0069   0.06327     61.94
  3.0    1.8193   0.0072   0.13962     71.90
  3.5    1.8187   0.0081   0.25769     80.93
  4.0    1.7496   0.0079   0.36691     88.39
  4.5    1.6357   0.0079   0.47389     92.12
  5.0    1.5384   0.0072   0.55635     94.83
  6.0    1.3927   0.0060   0.67150     97.69
  8.0    1.2915   0.0046   0.77847    104.87
equilibrium energy 3kT/2 = 38.78 meV
F=0, lowest rung 4-18 meV: mean E 34.03, predicted 33.86 meV
F=0, lowest rung 18-36 meV: mean E 44.85, predicted 44.70 meV
max power-balance error, F >= 3 kV/cm: 0.93 %
largest kinetic energy met 1.81 eV
v/F at 1 kV/cm: 8021 cm^2/(V s)
fitted peak field 3.26 +- 0.02 kV/cm
fitted peak velocity 1.832 +- 0.006 1e7 cm/s
F=3.0 kV/cm: v_Gamma 2.070, v_L 0.278 1e7 cm/s
F=8.0 kV/cm: v_Gamma 3.588, v_L 0.638 1e7 cm/s
velocity drop between these fields 0.528 1e7 cm/s
parts: transfer 1.515, within Gamma -0.821, within L -0.166
```
